# Short-range exchange in plane waves by interpolative separable density fitting: verification in Python

```python
# Interpolative separable density fitting (ISDF) for plane-wave exact exchange.
# Hartree atomic units, Gamma point, N real doubly occupied orbitals psi (grid x N).
# Z(r,ij)=psi_i psi_j, P=psi psi^T, S=Z Z^T=P*P, C=Z at chosen points, Theta=fit functions.
# Tested: pivoted Cholesky of P*P = pivoted QR of Z^T; Theta=S(:,mu)S(mu,mu)^-1;
# |Z-Theta C|_F=|R22|_F; E_isdf-E_x=sum(delta|delta) in [0, v(0) dV |R22|^2];
# rank at fixed relative error eps linear in N. Kernel erfc(w r)/r, E_x=-sum_ij (ij|ij).
import numpy as np
from scipy import linalg as la, fft
from scipy.special import erf
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)

def pairs(psi):
    return (psi[:, :, None]*psi[:, None, :].conj()).reshape(len(psi), -1)

def pivoted_cholesky(psi, kmax):
    d = np.sum(psi**2, 1)**2
    d0, Lc, piv, tr, rkk = d.max(), np.zeros((kmax, len(psi))), [], [d.sum()], []
    for k in range(kmax):
        p = int(np.argmax(d))
        if d[p] < 1e-13*d0:
            break
        rkk.append(np.sqrt(d[p])); piv.append(p)
        Lc[k] = ((psi @ psi[p])**2 - Lc[:k].T @ Lc[:k, p])/rkk[-1]
        d = np.maximum(d - Lc[k]**2, 0.0); d[piv] = 0.0
        tr.append(d.sum())
    return np.array(piv), np.array(tr), np.array(rkk)

def theta_separable(psi, pts):          # rows are the functions zeta_mu
    Smu = (psi[pts] @ psi.T)**2
    return la.cho_solve(la.cho_factor(Smu[:, pts]), Smu)

def fit_error(Z, pts):                  # explicit projection, relative Frobenius error
    Q = la.qr(Z[pts].T, mode='economic')[0]
    return la.norm(Z - (Z @ Q) @ Q.T)/la.norm(Z)

def sketch(psi, p):
    n = psi.shape[1]
    a, b = psi @ rng.normal(size=(n, p)), psi @ rng.normal(size=(n, p))
    return (a[:, :, None]*b[:, None, :]).reshape(len(psi), -1)

# ---------------- 3D model crystal ----------------
L, n, w, V0, sig, disp, n2max = 15.0, 18, 0.2, 2.5, 1.0, 0.3, 24
Ng, vol = n**3, L**3
dV = vol/Ng
f = np.rint(np.fft.fftfreq(n, 1/n)).astype(int)
nv = np.stack(np.meshgrid(f, f, f, indexing='ij'), -1).reshape(-1, 3)
n2 = np.sum(nv**2, 1); G = 2*np.pi*nv/L; G2 = np.sum(G**2, 1)
x = np.arange(n)*L/n
r = np.stack(np.meshgrid(x, x, x, indexing='ij'), -1).reshape(-1, 3)
vG = np.where(n2 > 0, -4*np.pi*np.expm1(-G2/(4*w*w))/np.maximum(G2, 1e-30), np.pi/w**2)
vGr = vG.reshape(n, n, n)[:, :, :n//2+1]
solves = [0]

def poisson(rows):
    solves[0] += len(rows)
    a = fft.rfftn(rows.reshape(-1, n, n, n), axes=(1, 2, 3))*vGr
    return fft.irfftn(a, s=(n, n, n), axes=(1, 2, 3)).reshape(len(rows), -1)

al = 0.25   # periodic Gaussian charge: grid energy against closed-form lattice sum
g1 = sum(np.exp(-al*(x - L*m)**2) for m in range(-2, 4))*np.sqrt(al/np.pi)
rho = np.einsum('i,j,k->ijk', g1, g1, g1).ravel()
u_grid = dV*rho @ poisson(rho[None])[0]
sb, sg = np.sqrt(al/2), (2/al + 1/w**2)**-0.5
T = L*np.sqrt(np.sum((np.indices((7, 7, 7)).reshape(3, -1) - 3.0)**2, 0)); T = T[T > 0]
u_ref = 2/np.sqrt(np.pi)*(sb - sg) + np.sum((erf(sb*T) - erf(sg*T))/T)
assert abs(u_grid - u_ref) < 1e-6*u_ref and vG.min() > 0 and vG.max() == vG[0]
print(f"Gaussian test energy: grid {u_grid:.8f} Ha, closed form {u_ref:.8f} Ha")

cells = np.indices((3, 3, 3)).reshape(3, -1).T*L/3
sites = np.vstack([cells, cells + L/6]); sites += rng.uniform(-disp, disp, sites.shape)
N = len(sites)
Vg = -V0*(2*np.pi*sig**2)**1.5/vol*np.exp(-G2*sig**2/2)*np.exp(-1j*G @ sites.T).sum(1)
Vg[np.any(nv == -n//2, 1)] = 0
Vr = (np.fft.ifftn(Vg.reshape(n, n, n))*Ng).real.ravel()
half = (n2 <= n2max) & (nv @ np.array([10000, 100, 1]) > 0)
ph = r @ G[half].T
B = np.hstack([np.ones((Ng, 1)), np.sqrt(2)*np.cos(ph), np.sqrt(2)*np.sin(ph)])/np.sqrt(vol)
kin = np.concatenate([[0], G2[half], G2[half]])/2
ev, U = la.eigh(np.diag(kin) + dV*B.T @ (Vr[:, None]*B))
psi = B @ U[:, :N]
assert np.allclose(dV*psi.T @ psi, np.eye(N), atol=1e-10)
print(f"3D: L={L} bohr, wells {V0} Ha x {sig} bohr, displacement {disp} bohr, w={w} 1/bohr")
print(f"3D: N={N}, plane waves {B.shape[1]}, Ecut {kin.max():.4f} Ha, Ng={Ng}, dV={dV:.5f} bohr^3")
print(f"3D: gap {ev[N]-ev[N-1]:.4f} Ha, v(0)={vG[0]:.4f} Ha bohr^3")

def isdf(ps, pts, th):
    V = poisson(th); Pm = ps[pts] @ ps.T
    W = -(Pm*V).T @ ps[pts]
    K = dV*ps.T @ W
    return W, K, -np.sum(Pm[:, pts]**2*(dV*th @ V.T))

# explicit pivoted QR on 12 orbitals against the Gram route
ps, k = psi[:, :12], 40
Z = pairs(ps)
Rq, pq = la.qr(Z.T, mode='r', pivoting=True)
pc, tr, rkk = pivoted_cholesky(ps, 50)
assert np.array_equal(pq[:50], pc)
assert np.allclose(np.abs(np.diag(Rq))[:50], rkk, rtol=1e-7)
assert np.allclose(Z[:300] @ Z[:300].T, (ps[:300] @ ps[:300].T)**2, rtol=1e-9, atol=1e-18)
th = theta_separable(ps, pc[:k])
th_qr = np.empty_like(th); th_qr[:, pq] = la.solve_triangular(Rq[:k, :k], Rq[:k])
assert np.abs(th - th_qr).max() < 1e-7
assert np.allclose(th[:, pc[:k]], np.eye(k), atol=1e-8)
res = la.norm(Z - th.T @ Z[pc[:k]])
assert abs(res/la.norm(Rq[k:, k:]) - 1) < 1e-8 and abs(res**2/tr[k] - 1) < 1e-7
sv = la.svdvals(Z); rank12 = int(np.sum(sv > 1e-10*sv[0]))
assert rank12 == 12*13//2
print(f"12 orbitals: exact rank {rank12}; eps at {k} points {res/la.norm(Z):.4e},"
      f" SVD optimum {la.norm(sv[k:])/la.norm(sv):.4e}")
Y = sketch(ps, 8); py = la.qr(Y.T, mode='r', pivoting=True)[1][:k]
_, Ka, Ea = isdf(ps, py, theta_separable(ps, py))
_, Kb, Eb = isdf(ps, py, la.lstsq(Y[py].T, Y.T)[0])
assert abs(np.trace(Ka) - Ea) < 1e-9 and abs(np.trace(Kb) - Eb) > 1e-6
print(f"trK-E_isdf: Theta fitted to Z {np.trace(Ka)-Ea:.1e} Ha, to sketch {np.trace(Kb)-Eb:.3e} Ha")

# exact exchange from all pairs
solves[0] = 0
pT = np.ascontiguousarray(psi.T); WT = np.zeros_like(pT)
for i in range(N):
    v = poisson(pT[i]*pT[i:])
    WT[i:] -= pT[i]*v
    WT[i] -= np.sum(pT[i+1:]*v[1:], 0)
W0 = WT.T; K0 = dV*psi.T @ W0; E0 = np.trace(K0); nex = solves[0]
assert np.allclose(K0, K0.T, atol=1e-10)
print(f"exact E_x = {E0:.8f} Ha = {E0*EV:.5f} eV, Poisson solves {nex}")
piv, tr, rkk = pivoted_cholesky(psi, 10*N)
print(f"|Z|^2 dV = {tr[0]*dV:.6f} 1/bohr^3")
tab = []
for c in (4, 6, 8, 10):
    pts = piv[:c*N]; th = theta_separable(psi, pts)
    solves[0] = 0
    W, K, E = isdf(psi, pts, th); ns = solves[0]
    eps, dE, bound = np.sqrt(tr[c*N]/tr[0]), E - E0, vG[0]*dV*tr[c*N]
    eW, asym = la.norm(W - W0)/la.norm(W0), la.norm(K - K.T)
    assert 0 < dE <= bound and abs(np.trace(K) - E) < 1e-7 and asym > 1e-8
    tab.append((eps, dE, eW))
    print(f"c={c}: solves {ns} (ratio {nex/ns:.2f}), eps {eps:.3e}, E {E:.6f} Ha, dE {dE:.3e} Ha")
    print(f"   dE/N {dE/N*EV*1e3:.4f} meV, bound {bound:.3e} Ha, relerr W {eW:.3e},"
          f" |K-K^T| {asym:.3e} Ha")
    if c == 8:
        dd = nn = 0.0
        for i in range(N):
            dl = pT[i]*pT[i:] - (pT[i, pts]*pT[i:, pts]) @ th
            wt = np.r_[1.0, 2*np.ones(N-i-1)]
            dd += dV*wt @ np.sum(dl*poisson(dl), 1); nn += wt @ np.sum(dl**2, 1)
        assert abs(dE - dd) < 1e-4*dd + 1e-8 and abs(nn/tr[c*N] - 1) < 1e-5
        tg = np.abs(fft.fftn(th[:20].reshape(-1, n, n, n), axes=(1, 2, 3))).reshape(20, -1)
        assert tg[:, n2 > 4*n2max].max() < 1e-6*tg.max()
        print(f"   explicit sum (delta|delta) = {dd:.6e} Ha, dE = {dE:.6e} Ha")
tab = np.array(tab)
assert np.all(np.diff(tab[:, 1]) < 0) and tab[-1, 1] < 1e-2*abs(E0)
sE, sW = np.log(tab[0, 1:]/tab[-1, 1:])/np.log(tab[0, 0]/tab[-1, 0])
assert sE > 1.6 and sW < sE - 0.4
print(f"log-log slope vs eps (c=4 to 10): energy {sE:.2f}, W {sW:.2f}")
print(f"c=8: break-even N={2*8-1}; solve ratio at N=1000: {(1000+1)/(2*8):.1f}")

# ---------------- free electrons ----------------
for m in (3, 8):
    pw = np.exp(2j*np.pi*np.outer(np.arange(64), np.arange(-m, m+1))/64)
    rk = np.linalg.matrix_rank(pairs(pw), tol=1e-8)
    assert rk == 2*(2*m+1) - 1
    print(f"free 1D: N={2*m+1}, rank {rk}")

def difference_count(s2):
    m = int(np.sqrt(s2)); g = 4*m + 1; q = np.rint(np.fft.fftfreq(g, 1/g))
    ind = (q[:, None, None]**2 + q[None, :, None]**2 + q[None, None, :]**2 <= s2)*1.0
    return int(ind.sum()), int(np.sum(np.fft.ifftn(abs(np.fft.fftn(ind))**2).real > 0.5))
r6 = np.indices((6, 6, 6)).reshape(3, -1).T/6
for s2 in (1, 2, 3):
    rk = np.linalg.matrix_rank(pairs(np.exp(2j*np.pi*r6 @ nv[n2 <= s2].T)), tol=1e-8)
    nb, nd = difference_count(s2)
    assert rk == nd
    print(f"free 3D: N={nb}, SVD rank {rk}, rank/N {rk/nb:.2f}")
for s2 in (25, 100, 225):
    nb, nd = difference_count(s2)
    print(f"free 3D: N={nb}, differences {nd}, ratio {nd/nb:.3f}")
assert 7.3 < nd/nb < 8.3

# ---------------- gapped 1D ring ----------------
a, V1, s1, d1 = 3.0, 1.5, 0.7, 0.15
print(f"ring: spacing {a} bohr, wells {V1} Ha x {s1} bohr, displacement {d1} bohr")

def ring(Nb, per):
    g, Lr = Nb*per, Nb*a
    xs = np.arange(g)*Lr/g
    cen = a*(np.arange(Nb) + 0.5) + np.random.default_rng(Nb).uniform(-d1, d1, Nb)
    dist = (xs[:, None] - cen + Lr/2) % Lr - Lr/2
    V = -V1*np.exp(-dist**2/(2*s1**2)).sum(1)
    kk = 2*np.pi*np.arange(1, g//4)/Lr; p = np.outer(xs, kk)
    Bb = np.hstack([np.ones((g, 1)), np.sqrt(2)*np.cos(p), np.sqrt(2)*np.sin(p)])/np.sqrt(g)
    e, u = la.eigh(np.diag(np.r_[0, kk, kk]**2/2) + Bb.T @ (V[:, None]*Bb))
    return Bb @ u[:, :Nb], e[Nb] - e[Nb-1], np.argmin(abs(dist), 0)

def svd_tail(ps):
    lam = np.maximum(la.eigvalsh((ps @ ps.T)**2), 0)
    return np.sqrt(np.cumsum(lam)[::-1]/lam.sum())    # entry k: best rank-k error
epss = (1e-2, 1e-3, 1e-4)
rs, rp, eta = {}, {}, {}
for Nb in (16, 32, 64):
    ps, gap, ic = ring(Nb, 16)
    tail = svd_tail(ps); pv, tr, _ = pivoted_cholesky(ps, 10*Nb); t = np.sqrt(tr/tr[0])
    assert t[-1] < min(epss)
    rs[Nb] = np.array([np.argmax(tail <= e) for e in epss])
    rp[Nb] = np.array([np.argmax(t <= e) for e in epss])
    assert np.all(rp[Nb] >= rs[Nb]) and np.all(rp[Nb] < 1.6*rs[Nb])
    print(f"N={Nb}: gap {gap:.3f} Ha, pairs {Nb*(Nb+1)//2}, eps 1e-2,1e-3,1e-4:"
          f" SVD {rs[Nb]}, pivoted {rp[Nb]}")
    uu, _, vt = la.svd(ps[ic].T); wl = ps @ (uu @ vt)   # Loewdin-orthogonalized columns of P
    assert np.abs(svd_tail(wl)[:3*Nb] - tail[:3*Nb]).max() < 1e-6
    Q = (wl**2).T @ wl**2
    j = np.arange(Nb); dr = abs(j[:, None] - j); dr = np.minimum(dr, Nb - dr)
    eta[Nb] = np.array([np.sqrt(Q[dr > m].sum()/Q.sum()) for m in range(5)])
    assert all(tail[Nb*(m+1)] <= eta[Nb][m] for m in range(5))
    assert np.all(eta[Nb][1:]/eta[Nb][:-1] < 0.75)
    print(f"   dropped-pair error eta(m=0..4): " + " ".join(f"{e:.2e}" for e in eta[Nb]))
    if Nb == 16:
        tail2 = svd_tail(ring(16, 32)[0]); r2 = np.array([np.argmax(tail2 <= e) for e in epss])
        assert np.all(abs(r2 - rs[16]) <= 2)
        print(f"   SVD ranks at doubled grid and wave-vector cutoff: {r2}")
    if Nb == 32:
        Z = pairs(ps); k = rp[32][1]; p = int(np.sqrt(1.3*k)) + 1
        e_qr = fit_error(Z, pv[:k])
        e_sk = fit_error(Z, la.qr(sketch(ps, p).T, mode='r', pivoting=True)[1][:k])
        e_rn = np.median([fit_error(Z, rng.choice(len(ps), k, replace=False)) for _ in range(7)])
        assert abs(e_qr/t[k] - 1) < 1e-4 and e_sk < 4*e_qr and e_rn > 2*e_qr
        print(f"   {k} points: eps pivoted {e_qr:.2e}, sketch p={p} {e_sk:.2e}, random {e_rn:.2e}")
for rr in (rs, rp):
    assert np.all(abs(rr[64]/(2*rr[32]) - 1) < 0.08) and np.all(abs(rr[64]/(4*rr[16]) - 1) < 0.15)
assert np.all(abs(eta[64]/eta[32] - 1) < 0.25)
print("rank/N at N=64: SVD", np.round(rs[64]/64, 2), "pivoted", np.round(rp[64]/64, 2))
print("growth exponent of pivoted rank, N=32 to 64:", np.round(np.log2(rp[64]/rp[32]), 3))
print("no test failed")
```

Running it gives:

```
Gaussian test energy: grid 0.20260552 Ha, closed form 0.20260552 Ha
3D: L=15.0 bohr, wells 2.5 Ha x 1.0 bohr, displacement 0.3 bohr, w=0.2 1/bohr
3D: N=54, plane waves 485, Ecut 2.1055 Ha, Ng=5832, dV=0.57870 bohr^3
3D: gap 0.3035 Ha, v(0)=78.5398 Ha bohr^3
12 orbitals: exact rank 78; eps at 40 points 2.2992e-01, SVD optimum 1.7286e-01
trK-E_isdf: Theta fitted to Z 8.9e-16 Ha, to sketch 1.429e-01 Ha
exact E_x = -22.46059442 Ha = -611.18391 eV, Poisson solves 1485
|Z|^2 dV = 1.692770 1/bohr^3
c=4: solves 216 (ratio 6.88), eps 1.060e-01, E -22.296475 Ha, dE 1.641e-01 Ha
   dE/N 82.7023 meV, bound 1.493e+00 Ha, relerr W 4.298e-02, |K-K^T| 6.178e-02 Ha
c=6: solves 324 (ratio 4.58), eps 7.225e-02, E -22.401612 Ha, dE 5.898e-02 Ha
   dE/N 29.7219 meV, bound 6.939e-01 Ha, relerr W 2.295e-02, |K-K^T| 4.770e-02 Ha
c=8: solves 432 (ratio 3.44), eps 5.411e-02, E -22.434393 Ha, dE 2.620e-02 Ha
   dE/N 13.2035 meV, bound 3.892e-01 Ha, relerr W 1.312e-02, |K-K^T| 3.428e-02 Ha
   explicit sum (delta|delta) = 2.620178e-02 Ha, dE = 2.620178e-02 Ha
c=10: solves 540 (ratio 2.75), eps 4.355e-02, E -22.445922 Ha, dE 1.467e-02 Ha
   dE/N 7.3937 meV, bound 2.522e-01 Ha, relerr W 8.345e-03, |K-K^T| 2.394e-02 Ha
log-log slope vs eps (c=4 to 10): energy 2.72, W 1.84
c=8: break-even N=15; solve ratio at N=1000: 62.6
free 1D: N=7, rank 13
free 1D: N=17, rank 33
free 3D: N=7, SVD rank 25, rank/N 3.57
free 3D: N=19, SVD rank 93, rank/N 4.89
free 3D: N=27, SVD rank 125, rank/N 4.63
free 3D: N=515, differences 3809, ratio 7.396
free 3D: N=4169, differences 32393, ratio 7.770
free 3D: N=14147, differences 110961, ratio 7.843
ring: spacing 3.0 bohr, wells 1.5 Ha x 0.7 bohr, displacement 0.15 bohr
N=16: gap 0.597 Ha, pairs 136, eps 1e-2,1e-3,1e-4: SVD [32 44 49], pivoted [32 46 52]
   dropped-pair error eta(m=0..4): 1.98e-01 4.72e-02 1.46e-02 5.00e-03 1.79e-03
   SVD ranks at doubled grid and wave-vector cutoff: [32 44 49]
N=32: gap 0.597 Ha, pairs 528, eps 1e-2,1e-3,1e-4: SVD [64 88 98], pivoted [ 64  92 105]
   dropped-pair error eta(m=0..4): 1.96e-01 4.71e-02 1.46e-02 4.98e-03 1.79e-03
   92 points: eps pivoted 9.77e-04, sketch p=11 1.20e-03, random 9.21e-02
N=64: gap 0.597 Ha, pairs 2080, eps 1e-2,1e-3,1e-4: SVD [128 175 197], pivoted [128 184 209]
   dropped-pair error eta(m=0..4): 1.98e-01 4.71e-02 1.46e-02 4.98e-03 1.79e-03
rank/N at N=64: SVD [2.   2.73 3.08] pivoted [2.   2.88 3.27]
growth exponent of pivoted rank, N=32 to 64: [1.    1.    0.993]
no test failed
```
